Moss's rule from hydrogenic scaling, and why the argument is heuristic, part 2

Moss's rule links the refractive index n of a material to its band gap E_g through a constant C, customarily about 95 eV. A hydrogen-like argument yields the rule; the question is whether its assumptions hold:

(a) The gap equals the energy of a transition between two fixed levels of a hydrogen-like system embedded in a uniform dielectric.

(b) The mass of the moving particle, and the pair of levels, are the same in all materials compared.

(c) The attraction is screened by the optical permittivity ε at all distances.

Energies are in eV and lengths in nm. Here ε is the relative permittivity of the electrons alone, with n² = ε; the static permittivity also includes ionic displacement. ε₀ is the vacuum permittivity, e the elementary charge, m_e the free-electron mass and μ the particle's mass divided by m_e. R = 13.606 eV is the Rydberg energy, a₀ = 0.0529 nm the Bohr radius and K = e²/(4πε₀) = 1.44 eV nm.

At distance r from the centre, the potential energy is V(r), and the wave function is u(r)/r times an angular function. Uniform screening gives the orbit radius a and the transition energy ΔE between levels j₁ and j₂:

a = a₀ε/μ.   (14)

ΔE = Rμg/ε²,   g = 1/j₁² − 1/j₂².   (17)

From 1s to 2p, g = 3/4. Setting ΔE = E_g gives the rule, and from it the index:

n⁴ E_g = Rμg = C,   (19)

n = (C/E_g)^(1/4).   (20)

For hafnium dioxide, with a gap of 5.8 eV, these give ε = 4.05, μ = 9.31 and a = 0.023 nm. The mean 1s radius follows from ∫ r^p exp(−qr) dr = p!/q^(p+1) over all positive r, with q = 2/a:

⟨r⟩ = [3!/(2/a)⁴]/[2!/(2/a)³] = 3a/2 = 0.035 nm.   (27)

The bond is roughly 0.21 nm long. An orbit so much smaller than a bond contains no uniform medium, so assumption (c) contradicts its own result.

### What happens when screening needs room

The consequence can be worked out in a model where screening develops over a distance s:

V(r) = −(K/r) [1/ε + (1 − 1/ε) exp(−r/s)].   (29)

For r much larger than s this becomes −K/(εr), the fully screened attraction. For r much smaller than s the bracket tends to 1 and the attraction is that in vacuum. The value s = 0.10 nm is a round choice, about half a bond length.

Consider first the heavy particle with μ = 9.31. Near the centre it is unscreened, so its orbit shrinks towards a_v = a₀/μ = 0.0057 nm. This is much smaller than s, and the exponential may be expanded as 1 − r/s + r²/(2s²). Then

V ≈ −K/r + K(1 − 1/ε)/s − K(1 − 1/ε) r/(2s²).   (30)

The first term does not contain ε. The second is a constant, which shifts all levels equally and drops out of transition energies. The permittivity first affects a transition through the third term. To first order this changes the energy by the average of that term in 2p minus its average in 1s. By (27), ⟨r⟩ = 1.5a_v in 1s. In 2p, where u² ∝ r⁴ exp(−r/a_v), the same integral gives ⟨r⟩ = 5!/4! a_v = 5a_v. The difference is 3.5a_v, and therefore

ΔE ≈ Rμg − K(1 − 1/ε)(3.5a_v)/(2s²)
  ≈ 95 − 1.44 × 0.753 × 0.0199/0.020 ≈ 93.9 eV.   (31)

The numerical solution with the full potential (29) gives 94.04 eV on the finer of two grids. Halving the step moved it by 0.03 eV, and the converged value is 94.05 eV. The excitation that was meant to equal a gap of 5.8 eV has returned almost to its vacuum value. Its dependence on permittivity has nearly vanished as well: the computed logarithmic slope d ln ΔE/d ln ε, at fixed μ and s, is −0.003 instead of −2. In this model the orbit required by Moss's constant destroys the scaling from which the rule was derived.

A wide orbit behaves differently. For μ = 0.1 and ε = 12, equation (14) gives a = 6.35 nm, much larger than s. The unscreened core then acts as a small perturbation. With the normalized density u² = (4/a³) r² exp(−2r/a), its effect on the 1s level is

δE_1s = −K(1 − 1/ε)(4/a³) ∫ r exp[−r(2/a + 1/s)] dr
  ≈ −4K(1 − 1/ε) s²/a³,   (32)

where 2/a has been neglected beside 1/s. The 2p state has little density near the centre and its shift is of higher order in s/a. The transition energy thus rises by |δE_1s|. Relative to the uniform value ΔE₀ = 3K/(8εa), the rise is, to first order,

q = |δE_1s|/ΔE₀ = (32/3)(ε − 1) s²/a² = 0.029.   (33)

Since a ∝ ε, q varies as (ε − 1)/ε², and d ln q/d ln ε = ε/(ε − 1) − 2 = −0.91. The slope of ΔE = ΔE₀(1 + q) is therefore

−2 − 0.91q/(1 + q) ≈ −2.03.   (34)

The numerical solution also gives −2.03, with a rise of 0.035, somewhat above the first-order estimate. Hydrogenic scaling is thus a good approximation for weakly bound, extended states, such as those of shallow donors in a semiconductor with small effective mass and large permittivity. In a polar semiconductor, an orbit bound more weakly than the optical-phonon energy is screened by the static permittivity, not the optical one. The mass matters: for μ = 0.3 and ε = 11.7, rough values for a donor in silicon, the same model with s = 0.10 nm raises the transition energy by almost 90 percent and gives a slope of −2.27. The rise is sensitive to s and falls to about 9 percent for s = 0.05 nm, so it is not a prediction for silicon. Hydrogenic scaling fails for the compact states that Moss's constant would require.

### Hydrogenic levels in a solid are measured from the gap

Solids do have hydrogen-like excitations: excitons, in which an electron and a hole orbit each other. Creating the two far apart and at rest costs E_g. Their attraction lowers this energy, so that for wide orbits

E_j = E_g − Rμ/(ε²j²).   (35)

The gap is the limit of the series as j grows. It enters as a given quantity and cancels from every difference between levels. Equation (17) therefore says how the spacings within the series depend on ε and says nothing about E_g. To equate a spacing with the gap, as assumption (a) does, is to confuse the binding energy of the pair with the cost of creating it.

The sizes differ accordingly. For a pair in the oxide with an assumed round mass of μ = 0.3, the uniform formula gives a spacing from 1s to 2p of

13.606 × 0.3 × 0.75/4.05² = 0.19 eV.   (36)

With the gradual screening of (29) the spacing is 0.37 eV. The correction is nearly as large as the original value, but it depends strongly on s: with s = 0.05 nm the spacing is 0.22 eV. How closely this exciton resembles a hydrogen atom therefore depends on the distance over which screening develops. All three spacings are far below 5.8 eV.

### The mass is not common to all materials

Assumption (b) also fails in a simple band model. Let a conduction and a valence band, separated by E_g at wavevector k = 0, be coupled by a matrix element proportional to k:

H = [ E_g/2  Pk ; Pk  −E_g/2 ].   (37)

The semicolon separates the two rows. The eigenvalues E satisfy E² = E_g²/4 + P²k². For small k the upper one is

E = (E_g/2) √(1 + 4P²k²/E_g²) ≈ E_g/2 + P²k²/E_g.   (38)

Comparison with ħ²k²/(2m*) gives m* = ħ²E_g/(2P²). With the Kane energy E_P = 2m_eP²/ħ²,

m*/m_e = E_g/E_P.   (39)

In this model, at fixed E_P, the mass is proportional to the gap. For E_P = 20 eV, the numerical curvature of the upper band gives 0.100 for a gap of 2 eV and 0.200 for a gap of 4 eV. By symmetry the hole has the same mass as the electron, so the reduced mass is half of (39), μ = E_g/(2E_P). Insert this into the hydrogenic identification E_g = Rμg/ε²:

E_g = R g E_g/(2E_P ε²).   (40)

The gap cancels. What remains is a condition on ε alone, ε² = Rg/(2E_P), which for the numbers above is 0.26. An optical permittivity below 1 is not possible here, as shown below, so for this E_P, and for any E_P above Rg/2 = 5.1 eV, no positive gap satisfies (40). The mass that the derivation holds constant varies in this model in just the way that removes the rule.

### Permittivity follows from the excitations

In the derivation, ε is given and the gap follows. The physical order is the reverse: a field polarizes the electrons by mixing in excited states, and the ease of this depends on the excitation energies. A model that respects this order is an electron of charge −e bound by a spring of natural frequency ω₀ and driven by a field F cos ωt:

m_e x″ = −m_e ω₀² x − eF cos ωt.   (41)

The steady solution x = X cos ωt satisfies −m_eω²X = −m_eω₀²X − eF, so X = −eF/[m_e(ω₀² − ω²)]. With N such electrons per volume, the polarization amplitude is −NeX. Dividing by ε₀F and adding 1 gives

ε(ω) = 1 + ω_p²/(ω₀² − ω²),   ω_p² = Ne²/(ε₀m_e).   (42)

Here the field acting on each electron has been taken as the average field. The excitation energy ħω₀ represents a mean over many transitions. Most of these lie above the gap, so set ħω₀ = E_g + D with a positive offset D. With E_p = ħω_p, the low-frequency limit is

ε = 1 + E_p²/(E_g + D)².   (43)

This exceeds 1 for every gap. The general reason is that a static field can lower the energy of a ground state but cannot raise it to second order, so the polarizability is not negative. Moss's rule violates this condition for E_g > C, where (20) gives n < 1. Such gaps are far beyond those of gate insulators, but the failure shows that the rule lacks the correct limit of weak polarization.

Equation (43) also shows when n⁴E_g can appear constant. Differentiation gives dε/dE_g = −2(ε − 1)/(E_g + D). Since n⁴E_g = ε²E_g,

d ln(n⁴E_g)/d ln E_g = 1 − 4[(ε − 1)/ε][E_g/(E_g + D)],   (44)

at fixed E_p and D. A constant product requires this slope to vanish over a range of gaps. Setting it to zero, writing y = E_g + D and multiplying out with (43) gives

y³ − 3E_p²y + 4E_p²D = 0.   (45)

A cubic has at most three roots, so the slope vanishes at isolated gaps and not over a range.

For round parameters E_p = 16 eV and D = 4 eV, the product has a local maximum of 134 eV at a gap of 1.56 eV. Near a maximum it changes slowly: it is 126 eV at a gap of 1 eV and 116 eV at 3 eV. Someone who sampled this interval would find an approximate Moss rule, although nothing in the model is hydrogenic. The height and position of this plateau depend strongly on the offset: at the same E_p the maximum is 913 eV at a gap of 0.69 eV for D = 2 eV and 52 eV at 2.9 eV for D = 6 eV, and for D above E_p/2 there is no maximum. That the plateau is of the same order as 95 eV reflects the choice of parameters. At 5.8 eV the product has fallen to 78 eV, with a slope of −0.72, and at 9 eV it is 57 eV.

Equation (42) exposes one more inconsistency. The response depends on frequency and grows as ħω approaches the excitation energies. A hydrogenic motion with transition energy E_g would itself vary at the frequency E_g/ħ, where ε differs from its low-frequency value. With the round parameters above, the difference is 39 percent for a gap of 5.8 eV, but only 4 percent for a gap of 1.1 eV, so with this offset D the inconsistency is serious mainly for wide gaps. A smaller offset makes it larger at every gap.

### Real gate materials

The following rough values set the rule beside real materials. The last number in each line is the index from (20) with C = 95 eV.

Silicon: gap 1.1 eV, n = 3.4, n⁴E_g = 147 eV; rule 3.05.
Rutile TiO₂: gap 3.0 eV, n = 2.5, n⁴E_g = 117 eV; rule 2.37.
HfO₂: gap 5.8 eV, n = 2.1, n⁴E_g = 113 eV; rule 2.01.
Sapphire: gap 8.8 eV, n = 1.8, n⁴E_g = 92 eV; rule 1.81.
SiO₂: gap 9.0 eV, n = 1.5, n⁴E_g = 46 eV; rule 1.80.

With these rounded indices the product varies by a factor of 3.2; with 3.42 for silicon and 1.45 for silica the factor is about 3.8. Because the index depends on its fourth root, the errors in n are milder: the rule is 10 percent low for silicon and 20 percent high for silica, relative to the rough indices. Sapphire and silica have nearly equal gaps but different indices, which no slowly varying function of the gap alone can reproduce. A power law n ∝ E_g^(−p) fitted to the five points has p = 0.34, compared with 0.25 in Moss's rule. Shifting each gap by 0.05 eV and each index by 0.05 up or down, in all combinations, moves p between 0.31 and 0.38. Rounding of this size does not account for the difference, though five materials are an illustration and not a survey. The oscillator model shares the downward trend of the product, but its parameters were not derived for these solids.

Of the effects estimated here for hafnium dioxide, the largest is lattice polarization, which raises the permittivity from about 4 to roughly 20 and, if wrongly included, lowers the predicted gap to 0.24 eV. The other three are smaller. The difference between the local and the average field, set aside in (42), is not estimated. In the oscillator model, measuring the index at 633 nm instead of at low frequency raises it by 1.5 percent. If heating lowered the gap by an assumed 0.1 eV, the rule would raise the index by 0.4 percent. An assumed difference of 0.1 in index between crystal directions would change n⁴E_g by 20 percent at fixed gap, so a directional average is needed before products are compared. The numerical output lists these values.

Moss's rule is thus serviceable for a first estimate of an optical index when the gap is known and an error of 20 percent or somewhat more can be tolerated. The largest error among these five materials is 20 percent with the rounded index of silica, and 24 percent if that index is taken as 1.45; other solids may deviate further. It should not be used to infer a gap closely from an index, or to relate the gap to the static permittivity of a gate oxide. The hydrogenic argument gives a reason to try the fourth power; the support for the rule has to come from data.

Values computed for the example and the checks

```
INPUTS (rough or round)
Moss constant C = 95 eV
HfO2 gap = 5.8 eV, rough index = 2.1
HfO2 static permittivity = 20
Hf-O bond length = 0.21 nm
Rydberg energy = 13.606 eV, Bohr radius = 0.0529 nm
MOSS'S RULE FOR HfO2
index n = 2.012, optical permittivity = 4.047
index error against rough value = -4.2 %
gap from rough index = 4.88 eV
HYDROGENIC SPECTRUM, UNIFORM SCREENING
eps = 3.000: 1s-2p = 10.5544 eV, eps^2*energy = 94.99 eV
eps = 4.047: 1s-2p = 5.7997 eV, eps^2*energy = 94.99 eV
eps = 7.000: 1s-2p = 1.9387 eV, eps^2*energy = 95.00 eV
eps = 12.000: 1s-2p = 0.6597 eV, eps^2*energy = 95.00 eV
fitted exponent of eps = -1.9999
implied mass ratio = 9.31
implied orbit radius = 0.0230 nm
mean 1s radius from grid = 0.0345 nm
GRADUAL SCREENING
screening length = 0.10 nm
tight orbit: 1s-2p = 94.04 eV
grid shift on halving step = 0.030 eV
tight orbit: exponent of eps = -0.0034
wide orbit: mass ratio 0.1, eps 12, radius 6.35 nm
wide orbit: exponent of eps = -2.029
HfO2 exciton, mass ratio 0.3: 1s-2p = 0.187 eV uniform, 0.369 eV gradual
TWO-BAND MASS (Kane energy 20 eV)
gap 2 eV: 0.1000; gap 4 eV: 0.2000 (mass ratio)
OSCILLATOR MODEL
plasma energy = 16 eV, offset = 4 eV
gap 1.0 eV: n = 3.35, n^4*Eg = 126.3 eV
gap 3.0 eV: n = 2.49, n^4*Eg = 116.2 eV
gap 5.8 eV: n = 1.91, n^4*Eg = 77.9 eV
gap 9.0 eV: n = 1.59, n^4*Eg = 56.9 eV
local maximum of n^4*Eg: 134.4 eV at gap 1.56 eV
log-slope of n^4*Eg at HfO2 gap = -0.722
ROUGH MATERIAL VALUES
Si: gap 1.1 eV, n 3.4, n^4*Eg = 147 eV, Moss n = 3.05
TiO2 rutile: gap 3.0 eV, n 2.5, n^4*Eg = 117 eV, Moss n = 2.37
HfO2: gap 5.8 eV, n 2.1, n^4*Eg = 113 eV, Moss n = 2.01
Al2O3 sapphire: gap 8.8 eV, n 1.8, n^4*Eg = 92 eV, Moss n = 1.81
SiO2: gap 9.0 eV, n 1.5, n^4*Eg = 46 eV, Moss n = 1.80
largest/smallest n^4*Eg = 3.2
fitted p in n ~ Eg^(-p) = 0.34, rounding range 0.31 to 0.38
NEGLECTED EFFECTS FOR HfO2
gap if static permittivity is misused = 0.237 eV
index rise at 633 nm (1.96 eV) = 1.5 %
index rise for gap drop of 0.1 eV = 0.44 %
n^4*Eg rise for index rise of 0.1 = 20 %
```
